# Viscous Electron Flow Between Parallel Walls and the Gurzhi Conductance Law

Suppose that the mobility of a narrow channel is read from its conductance by Ohm's law, $G/W=ne\mu/L$. The right-hand side doesn't contain the width, so any width dependence of $G/W$ is taken for a change of material quality. For the silicon layer computed below, a channel 1 µm wide with diffuse walls would seem to have 26% of its true mobility, with every scattering time in the layer unchanged. What is missing is the loss of momentum to the walls. That loss does not by itself show viscous flow: it is also present when electrons fly to the walls without meeting one another. When electrons collide with one another much more often than they cross the channel, viscosity carries the momentum there. In the viscous limit the conductance per unit width, here called the conductance density, grows as $W^2$, and the conductance $G$ itself as $W^3$.

## Setting and assumptions

A two-dimensional electron gas fills a channel of length $L$ along $x$ and width $W$, with walls at $y=\pm W/2$.

**A1.** The gas is degenerate, with a circular Fermi surface, mass $m$, Fermi velocity $v$ and density $n$. The channel is long, so nothing varies along $x$.

**A2.** A weak, uniform force $F$ acts on each electron along $x$. The response is steady and linear.

**A3.** Collisions between electrons conserve number and momentum and relax everything else at the rate $1/\tau_{ee}$. Impurities and phonons conserve number and relax everything else, momentum included, at the rate $1/\tau_{mr}$.

Define

$$\frac1{\tau_2}=\frac1{\tau_{ee}}+\frac1{\tau_{mr}},\quad l_2=v\tau_2,\quad l_{mr}=v\tau_{mr},\quad \nu=\frac{v^2\tau_2}{4},\quad D=\sqrt{\nu\tau_{mr}}.$$

Here $\tau_2$ is the relaxation time of shear stress, $\nu$ will prove to be the kinematic viscosity, and $D=\tfrac12\sqrt{l_2l_{mr}}$ is the distance that momentum diffuses before it is lost in the bulk.

**Theorem.** Assume A1 to A3. To leading order in $l_2$ divided by the scale on which the flow varies, the drift velocity $u(y)$ obeys

$$\nu u''-\frac{u}{\tau_{mr}}+\frac Fm=0. \tag{1}$$

If the walls impose no slip, $u(\pm W/2)=0$, then

$$\frac GW=\frac{ne^2\tau_{mr}}{mL}\left[1-\frac{\tanh X}{X}\right],\qquad X=\frac{W}{2D}, \tag{2}$$

and for $W\ll D$

$$\frac GW\simeq\frac{ne^2W^2}{12\,m\nu L}. \tag{3}$$

The quadratic law therefore needs $l_2\ll W\ll D$. The first inequality justifies hydrodynamics; the second makes the walls the main sink of momentum.

## From the Boltzmann equation to one function

Write the distribution as $f=f_0+(-\partial f_0/\partial\varepsilon)\,\chi(y,\theta)$, where $\theta$ is the angle between velocity and $x$, and let $\langle\cdot\rangle$ be the average over $\theta$. The factor $-\partial f_0/\partial\varepsilon$ confines the deviation to the Fermi surface, so a momentum integral becomes the density of states $N_0$ times an angular average. In two dimensions $N_0$ is constant and $n=N_0mv^2/2$. The particle current $nu=N_0v\langle\chi\cos\theta\rangle$ then gives

$$u=\frac{2\langle\chi\cos\theta\rangle}{mv}.$$

The force term of the Boltzmann equation is $F\,\partial f_0/\partial p_x=Fv\cos\theta\,\partial f_0/\partial\varepsilon$. Dividing the linearised equation by $-\partial f_0/\partial\varepsilon$ turns it into $-Fv\cos\theta$:

$$v\sin\theta\,\partial_y\chi-Fv\cos\theta=-\frac{\chi-\langle\chi\rangle}{\tau_{mr}}-\frac{\chi-\langle\chi\rangle-2\cos\theta\langle\chi\cos\theta\rangle-2\sin\theta\langle\chi\sin\theta\rangle}{\tau_{ee}}. \tag{4}$$

The subtracted averages are the conserved parts of $\chi$. The factors 2 arise because $\langle\cos^2\theta\rangle=\langle\sin^2\theta\rangle=1/2$.

**Lemma 1.** The driven response can be written $\chi=mv\cos\theta\,h(y,\theta)$, with

$$v\sin\theta\,\partial_yh+\frac h{\tau_2}=\frac Fm+\frac u{\tau_{ee}},\qquad u=2\langle\cos^2\theta\,h\rangle. \tag{5}$$

*Proof.* The reflection $\theta\to\pi-\theta$ keeps $\sin\theta$ and reverses $\cos\theta$. The drive is odd under it, while streaming and collisions preserve parity. For walls that also preserve parity, the even part of $\chi$ has no source, and we set it to zero; this keeps the density at its equilibrium value. For the odd part, $\langle\chi\rangle=\langle\chi\sin\theta\rangle=0$. Insert $\chi=mv\cos\theta\,h$ in (4) and use $2\langle\chi\cos\theta\rangle=mvu$:

$$mv^2\sin\theta\cos\theta\,\partial_yh-Fv\cos\theta=-\frac{mv\cos\theta\,h}{\tau_2}+\frac{mvu\cos\theta}{\tau_{ee}}.$$

Division by $mv\cos\theta$ gives the first part of (5). The definition of $u$ gives the second. ∎

If $h$ does not depend on $\theta$, then $h=u$ and $\chi=p_xu$: the Fermi circle is displaced as a whole.

## Momentum balance and viscosity

**Lemma 2.** Within the kinetic model (5),

$$\partial_y\Pi+\frac u{\tau_{mr}}=\frac Fm,\qquad \Pi=2v\langle\sin\theta\cos^2\theta\,h\rangle, \tag{6}$$

without any expansion in $l_2$.

*Proof.* Multiply (5) by $2\cos^2\theta$ and average. Since $2\langle\cos^2\theta\rangle=1$,

$$\partial_y\Pi+\frac u{\tau_2}=\frac Fm+\frac u{\tau_{ee}}.$$

Subtract $u/\tau_{ee}$ and use $1/\tau_2-1/\tau_{ee}=1/\tau_{mr}$. ∎

The quantity $nm\Pi$ is the flux of $x$-momentum in the $y$ direction. Collisions between electrons have dropped out of the balance, since they cannot destroy momentum. They still affect $\Pi$, because they determine how far an electron carries its momentum.

**Lemma 3.** If $u$ varies on a scale much longer than $l_2$, then away from the walls $\Pi=-\nu u'$, with $\nu=v^2\tau_2/4$.

*Proof.* Let $S=\tau_2(F/m+u/\tau_{ee})$. Equation (5) reads $h=S-l_2\sin\theta\,\partial_yh$. Repeated substitution gives

$$h=S-l_2\sin\theta\,S'+l_2^2\sin^2\theta\,S''-\dots$$

Average this with weight $2\cos^2\theta$. The term in $\sin\theta$ vanishes, and $\langle\sin^2\theta\cos^2\theta\rangle=\langle\sin^22\theta\rangle/4=1/8$, so

$$u=S+\tfrac14l_2^2S''+\dots$$

Hence $S$ may be replaced by $u$ with an error of second order in gradients, and $h=u-l_2\sin\theta\,u'+O(l_2^2u'')$. In $\Pi$ the term $u$ averages to zero because it multiplies an odd power of $\sin\theta$. So do the second-order terms. What remains is

$$\Pi=-2vl_2\langle\sin^2\theta\cos^2\theta\rangle u'=-\frac{vl_2}{4}u',$$

with corrections of order $vl_2^3u'''$. ∎

The minus sign says that momentum flows from fast layers to slow ones. Frequent collisions reduce $l_2$ and so reduce the viscosity: an electron that travels a shorter way between collisions carries its momentum less far.

## Proof of the theorem

Inserting $\Pi=-\nu u'$ in (6) gives $-\nu u''+u/\tau_{mr}=F/m$, which is (1).

Let $u_0=F\tau_{mr}/m$, the drift in an unbounded layer. Multiplying (1) by $\tau_{mr}$ gives $D^2u''-u+u_0=0$. Its general solution is $u_0+A\cosh(y/D)+B\sinh(y/D)$. Equal conditions at the two walls require $B=0$, and no slip requires $A=-u_0/\cosh X$. Therefore

$$u(y)=u_0\left[1-\frac{\cosh(y/D)}{\cosh X}\right]. \tag{7}$$

The average of the hyperbolic cosine is

$$\frac1W\int_{-W/2}^{W/2}\cosh\frac yD\,dy=\frac{2D}{W}\sinh\frac W{2D}=\frac{\sinh X}{X},$$

so the mean drift is $\bar u=u_0(1-\tanh X/X)$. For a voltage $V$ the force has magnitude $eV/L$, and the current has magnitude $I=neW|\bar u|$. Then

$$G=\frac IV=\frac{neW}{V}\,\frac{eV\tau_{mr}}{mL}\left(1-\frac{\tanh X}{X}\right),$$

and division by $W$ gives (2).

For small $X$, $\tanh X=X-X^3/3+2X^5/15-\dots$, hence

$$1-\frac{\tanh X}{X}=\frac{X^2}{3}-\frac{2X^4}{15}+\dots=\frac{W^2}{12D^2}\left[1-\frac{W^2}{10D^2}+\dots\right]. \tag{8}$$

Since $D^2=\nu\tau_{mr}$, the factor $\tau_{mr}$ in (2) cancels in the leading term, and (3) follows. ∎

**Remark 1: why the power is two.** Without bulk loss, (1) is $u''=-F/(m\nu)$, solved by the parabola

$$u=\frac{F}{2m\nu}\left(\frac{W^2}{4}-y^2\right).$$

The average of $y^2$ is $W^2/12$, so $\bar u=FW^2/(12m\nu)$. Comparison with the bulk drift $F\tau_{mr}/m$ shows that the time $W^2/(12\nu)$, set by the diffusion of momentum to the walls, replaces $\tau_{mr}$ as the lifetime of the current.

**Remark 2: the wide channel.** For $X\gg1$, $\tanh X\to1$ and the bracket in (2) becomes $1-2D/W$. The channel conducts like the bulk, apart from a strip of effective width $D$ lost at each wall.

**Remark 3: the Gurzhi effect.** With $\nu=vl_2/4$, (3) becomes $G/W=ne^2W^2/(3mvl_2L)$. At fixed $W$, $n$ and $\tau_{mr}$, more frequent electron-electron collisions raise the conductance. If heating the gas shortens $\tau_{ee}$ while $\tau_{mr}$ stays nearly constant, the resistance falls on heating, within the window $l_2\ll W\ll D$.

## What real walls do to the law

No slip was imposed on (1), not derived from a wall. The two simplest walls show what it requires.

**Specular walls.** A smooth wall reverses $\sin\theta$ and keeps $\cos\theta$. The uniform function $h=u_0$ satisfies this condition. It also satisfies (5), because its right-hand side is then $u_0/\tau_{mr}+u_0/\tau_{ee}=u_0/\tau_2$. The flow is uniform, $G/W$ has its bulk value, and there is no quadratic law.

**Diffuse walls.** A diffuse wall emits electrons equally in all outgoing directions, so $\chi$ is constant there. The odd parity in Lemma 1 makes this constant zero, and the outgoing $h$ vanishes. Arriving electrons bring momentum from the interior, so $u$ is not zero at the wall.

**Proposition.** If the arriving electrons keep the form found in Lemma 3, a diffuse wall gives $u_w=l_s\,du/ds$, where $s$ is the distance from the wall and $l_s=(3\pi/16)\,l_2$.

*Proof.* Arriving electrons have $h=u_w+l_2|\sin\theta|\,du/ds$. Emitted ones carry no $x$-momentum. The flux into the wall is therefore

$$\frac v\pi\int_0^\pi\sin\theta\cos^2\theta\left(u_w+l_2\sin\theta\frac{du}{ds}\right)d\theta=\frac v\pi\left(\frac23u_w+\frac\pi8l_2\frac{du}{ds}\right).$$

Across a layer of thickness about $l_2$ the flux hardly changes if $W$ and $D$ are both much longer than $l_2$, so it equals the viscous value $(vl_2/4)\,du/ds$. Thus $2u_w/(3\pi)=(l_2/8)\,du/ds$, which gives the stated $l_s$. ∎

This estimate is $0.589\,l_2$. Numerical solutions of (5) with diffuse walls, which don't assume the form of the arriving distribution, give $l_s\simeq0.634\,l_2$ when extrapolated to wide channels. The exact value for this collision model, when $W$ and $D$ are much longer than $l_2$, is $(2/\pi)\,l_2=0.637\,l_2$; the small difference is numerical error. The results below use 0.634; the exact value would change them by less than 1%. The estimate is 7% lower than either value.

To include slip, put $u=u_0[1-A\cosh(y/D)]$ in the condition $u=-l_su'$ at $y=W/2$. Then $1-A\cosh X=(l_s/D)A\sinh X$, and averaging as before gives

$$\frac{\bar u}{u_0}=1-\frac{\tanh X}{X\left[1+(l_s/D)\tanh X\right]}. \tag{9}$$

For $W=40\,l_2$ and $D=20\,l_2$, (9) gives 0.2564, the kinetic solution 0.2566, and the no-slip formula 0.2384. At this width slip is the main error of the no-slip result.

When bulk loss is negligible, slip adds the constant $l_s|u'(W/2)|=l_sFW/(2m\nu)$ to the parabola. Dividing by the no-slip mean $FW^2/(12m\nu)$ shows that (3) is multiplied by

$$1+\frac{6l_s}{W}. \tag{10}$$

The correction disappears only as $1/W$. In the kinetic solution without bulk loss, the ratio to the quadratic law is 1.195, 1.097 and 1.048 at $W/l_2=20$, 40 and 80. The corresponding width exponent of $G/W$ is 1.875 between the first two widths and 1.935 between the last two. It approaches two from below.

**Remark 4: how wide the window must be.** Ask that each first-order correction be at most 5% of the quadratic law. Slip requires $W\ge6(0.634)\,l_2/0.05\simeq76\,l_2$. Bulk loss requires $W^2/(10D^2)\le0.05$, or $D\ge W/\sqrt{0.5}\simeq108\,l_2$. Since $l_{mr}=4D^2/l_2$, the two mean free paths must differ by a factor of about $4.6\times10^4$. This holds for diffuse walls in the present collision model. Even then the exponent is only about $2-0.05-0.10=1.85$, since the slip correction varies as $1/W$ and the bulk-loss correction as $W^2$.

The two corrections have opposite signs in the value of $G/W$, but both lower the exponent. Slip adds a term linear in $W$ to the quadratic one, and bulk loss turns the curve towards saturation. Within this model, a value close to (3) is thus weaker evidence for the law than an exponent close to two.

In a real channel the exponent must be taken against the conducting width, which depleted edges make smaller than the drawn width $W$. If the edges remove a fixed total width $w$ and $G\propto(W-w)^{a+1}$, the apparent exponent of $G/W$ is $(a+1)W/(W-w)-1$. This is larger than the true exponent $a$, so depletion can imitate the quadratic law.

## A silicon quantum well

Take a (001) silicon well with two occupied valleys, hence a spin-valley degeneracy $g=4$, and an in-plane mass of $0.19\,m_0$. As illustrative inputs we take $n=5\times10^{11}$ cm⁻², $\mu=10^6$ cm²/Vs and $T=10$ K. The channel has $W=1$ µm and $L=50$ µm.

The Fermi wave number is

$$k_F=\sqrt{4\pi n/g}=\sqrt{\pi\times0.005}\ \text{nm}^{-1}=0.125\ \text{nm}^{-1}.$$

This gives $v=7.64\times10^6$ cm/s and $E_F=3.15$ meV. The mobility gives $\tau_{mr}=m\mu/e=108$ ps. For electron-electron collisions we use the scale $\tau_{ee}=\hbar E_F/(k_BT)^2=2.8$ ps, whose numerical prefactor is uncertain. The lengths are $l_{mr}=8.25$ µm, $l_2=0.208$ µm and

$$D=\tfrac12\sqrt{0.208\times8.25}\ \text{µm}=0.655\ \text{µm}.$$

The bulk value of $G/W$ is $80.1\ \text{mS}/50\ \text{µm}=1.60$ mS/µm. The quadratic law multiplies it by $1/(12\times0.655^2)=0.194$, giving 0.31 mS/µm. The full no-slip factor is 0.158, giving 0.25 mS/µm. The kinetic solution with diffuse walls gives a factor 0.261 and 0.42 mS/µm (420 S/m).

The quadratic law is closer to the kinetic result than the fuller no-slip formula is, but for a poor reason. It omits bulk loss, with a first-order size of 23%, and slip, with a first-order size of 79%, and these errors partly cancel. The slip formula (9), with $l_s=0.634\,l_2=0.132$ µm, gives 0.254, within 3% of the kinetic factor even though $W$ is only $4.8\,l_2$.

In the model, where the conducting width is known, the exponent settles the matter. The kinetic factors at 0.5, 1, 2 and 4 µm are 0.120, 0.261, 0.499 and 0.729, with all other parameters fixed. The exponents between neighbouring widths are 1.122, 0.935 and 0.547. This layer shows strong drag from its walls but no quadratic range: $l_{mr}/l_2$ is about 40, far below the ratio in Remark 4.

## The model beside a real device

The assumed mobility belongs to a very clean Si/SiGe well at low temperature. At 10 K acoustic phonons may already hold it below this value, which would reduce $l_{mr}/l_2$ and take the layer further from the quadratic window. The result is sensitive to this input: at $3\times10^5$ cm²/Vs the kinetic factor of the 1 µm channel would be about 0.54 instead of 0.26. It is far from typical of a silicon transistor at room temperature, where a rough inversion-layer mobility is a few hundred cm²/Vs. Real channel edges need not be fully diffuse. In the opposite, specular limit the computed 0.42 mS/µm would rise to the bulk 1.60 mS/µm, a factor of 3.8, so the result depends strongly on how the walls scatter.

The collision time matters too. Halving $l_{ee}$ at fixed width and mobility raises the kinetic factor to 0.34; doubling it lowers the factor to 0.21. The increase with more frequent collisions is the Gurzhi trend, seen here at a width outside the quadratic window. It isn't general. As $l_{ee}$ is lengthened further the factor passes through a minimum of about 0.19, near $l_{ee}\simeq2W$, and then rises to 0.215 when electron-electron collisions are absent; on that side, more frequent collisions lower the conductance. The low factor of this channel is therefore due to the diffuse walls, and is by itself no sign of viscous flow.

Two further assumptions concern the viscosity. First, $k_BT/E_F=0.27$, so the gas is not strongly degenerate. For an energy-independent $\tau_2$, thermal averaging raises $\nu$ by 23%. Second, A3 relaxes all non-conserved angular harmonics equally. If electron-electron collisions left the odd harmonics from the third upwards untouched, the viscosity felt by a sinusoidal flow of wave number $\pi/W$ would be 0.42 of its value in the uniform-rate model. That is an extreme case, not a prediction for this layer, but it shows that one viscosity may not suffice at $W\simeq5\,l_2$.

Edge depletion is left out as well, and it need not be small. Depleted strips 0.1 µm wide at both edges would take a fifth of the drawn width, and more than a fifth of the conductance, because $G/W$ also falls as the channel narrows.

The other effects estimated here are smaller. Ideal contacts would add about 7% to the channel resistance. There are about 40 transverse modes, which supports a semiclassical description. At a field of 0.02 V/cm the drift is $7\times10^{-4}$ of the Fermi velocity, and the energy gained along the whole channel is $0.12\,k_BT$, consistent with linear response. The values used here are collected in the numerical output below.

## Computed values

```
Dimensionless model, diffuse walls, no momentum relaxation
W/l2 = 20: kinetic / quadratic law = 1.1953
W/l2 = 40: kinetic / quadratic law = 1.0965
W/l2 = 80: kinetic / quadratic law = 1.0479
Width exponent of G/W, W/l2 20 to 40: 1.875
Width exponent of G/W, W/l2 40 to 80: 1.935
Slip length / l2, kinetic: 0.634
Slip length / l2, wall-balance estimate: 0.589
Test channel W/l2 = 40, D/l2 = 20
  mean factor kinetic, slip, no-slip: 0.2566, 0.2564, 0.2384
Silicon well, rough inputs
Mass: 0.19 m0; spin-valley degeneracy: 4
Density: 5.00e+11 cm^-2
Mobility: 1.00e+06 cm2/Vs
Temperature: 10.0 K
Width: 1.0 um; length: 50.0 um
Field: 0.020 V/cm
Silicon well, derived values
Fermi wave number: 0.1253 nm^-1
Fermi velocity: 7.636e+06 cm/s
Fermi energy: 3.150 meV
tau_mr: 108.0 ps; tau_ee: 2.79 ps
l_mr: 8.25 um; l_ee: 0.213 um
l2: 0.208 um; D: 0.655 um
Viscosity: 39.7 cm^2/s
Bulk sheet conductivity: 80.11 mS
Conductivity / bulk: quadratic, no-slip, kinetic
  W = 0.5 um: 0.0486, 0.0459, 0.1201
  W = 1.0 um: 0.1944, 0.1577, 0.2613
  W = 2.0 um: 0.7777, 0.4042, 0.4994
  W = 4.0 um: 3.1107, 0.6741, 0.7294
Kinetic width exponents between successive widths: 1.122, 0.935, 0.547
G/W for the chosen channel (1 mS/um = 1000 S/m)
  quadratic law: 0.3115 mS/um
  no-slip formula: 0.2527 mS/um
  kinetic, diffuse walls: 0.4186 mS/um
Sizes of corrections and neglected effects
First-order slip correction 6 ls/W: 0.791
First-order bulk-loss correction W^2/(10 D^2): 0.233
kT / Fermi energy: 0.274
Thermal / degenerate viscosity at fixed tau2: 1.228
Viscosity at q = pi/W, slow odd / uniform rates: 0.419
Kinetic conductivity / bulk for l_ee times 0.5: 0.3411
Kinetic conductivity / bulk for l_ee times 2.0: 0.2147
Contact resistance / channel resistance: 0.068
Transverse modes kF W/pi: 39.9
Drift speed / Fermi velocity: 6.84e-04
Bias energy eEL / kT: 0.116
```
